# Reusing self-consistent harmonic configurations with an effective-sample-size trigger: test program

```python
# RESULT UNDER TEST
# Configurations drawn from a trial Gaussian rho0 (covariance Psi0) serve a new trial rho1
# (covariance Psi1, centroid shift d) with weights w = rho1/rho0.  The Kong-Liu size
# Neff = (sum w)^2 / sum w^2 obeys, for many samples,
#   N/Neff = det Psi0 / sqrt(det Psi1 det(2 Psi0 - Psi1)) * exp(d.(2 Psi0 - Psi1)^-1.d),
# finite only when 2 Psi0 - Psi1 is positive definite.  A self-consistent harmonic solver
# that redraws only when Neff/N < THRESHOLD or the largest variance ratio reaches two
# must agree with a sampling-free solution within sampling error.
# Model: periodic fcc cell, nearest-neighbour Morse bonds, fixed volume.
# Symbols: p = three bond force constants (longitudinal, transverse in plane, transverse
# along a cube axis); psi = mode variances; lam = eigenvalues of the force-constant matrix.
# Internal units: eV, angstrom, K, fs.
from types import SimpleNamespace as Record
import numpy as np
from scipy import constants as sc

rng = np.random.default_rng(20)
KB = sc.k / sc.e
GPA = sc.e * 1e21                       # one eV/angstrom^3 in GPa
MASS_U = 26.98                          # aluminium, atomic mass units
MASS = MASS_U * sc.atomic_mass
DEPTH, ALPHA, R0 = 0.30, 1.5, 2.86      # round Morse parameters
K0 = 2 * DEPTH * ALPHA**2
N_BATCH, THRESHOLD = 1000, 0.5


def morse(d):
    x = np.exp(-ALPHA * (d - R0))
    return (DEPTH * (x * x - 2 * x), 2 * DEPTH * ALPHA * (x - x * x),
            2 * DEPTH * ALPHA**2 * (2 * x * x - x))


def build_cell(m):
    """m x m x m conventional fcc cells; G maps displacements to local bond components."""
    basis = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]])
    sites = np.array([b + 2 * np.array([i, j, k]) for i in range(m)
                      for j in range(m) for k in range(m) for b in basis])
    n = len(sites)
    rows = [[], [], []]
    for i in range(n):
        for j in range(i + 1, n):
            d = (sites[j] - sites[i] + m) % (2 * m) - m
            if d @ d == 2:
                along = d / np.sqrt(2)
                cube = (d == 0).astype(float)
                for k, t in enumerate((along, np.cross(cube, along), cube)):
                    row = np.zeros(3 * n)
                    row[3 * j:3 * j + 3] = t
                    row[3 * i:3 * i + 3] = -t
                    rows[k].append(row)
    G = np.array(rows)
    B = np.array([g.T @ g for g in G])
    return Record(n=n, nb=G.shape[1], G=G, B=B, flat=G.reshape(-1, 3 * n))


def trial(cell, p, T, classical=False):
    lam, vec = np.linalg.eigh(np.tensordot(p, cell.B, 1))
    lam, vec = lam[3:], vec[:, 3:]      # remove the three translations
    assert lam[0] > 0.01
    kT = KB * T
    quantum = sc.hbar * np.sqrt(lam * sc.e * 1e20 / MASS) / sc.e
    psi = kT / lam if classical else quantum / (2 * lam) / np.tanh(quantum / (2 * kT))
    s = np.array([np.sum(vec * (b @ vec), axis=0) @ psi for b in cell.B]) / cell.nb
    free = np.sum(quantum / 2 + kT * np.log1p(-np.exp(-quantum / kT))) - 0.5 * lam @ psi
    return Record(lam=lam, vec=vec, psi=psi, s=s, free=free, quantum=quantum)


nodes, wts = np.polynomial.hermite_e.hermegauss(14)
wts = wts / wts.sum()
GRID = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij")).reshape(3, -1)
GRID_W = np.einsum("i,j,k->ijk", wts, wts, wts).ravel()


def bond_means(s, r):
    """Gaussian averages for one bond: Hessian diagonal, energy, pressure."""
    c = GRID * np.sqrt(s)[:, None]
    c[0] += r
    d = np.sqrt(np.sum(c * c, axis=0))
    v, v1, v2 = morse(d)
    hess = (v2 * c**2 / d**2 + v1 / d * (1 - c**2 / d**2)) @ GRID_W
    return hess, v @ GRID_W, -2 * np.sqrt(2) * ((v1 * c[0] / d) @ GRID_W) / r**2


def solve_reference(cell, T, r=R0, classical=False):
    p = np.array([K0, 0.0, 0.0])
    for _ in range(200):
        state = trial(cell, p, T, classical)
        hess, energy, pressure = bond_means(state.s, r)
        change = np.max(np.abs(hess - p))
        p = hess
        if change < 1e-11:
            break
    assert change < 1e-11
    state.p, state.P = p, pressure
    state.F = (state.free + cell.nb * energy) / cell.n
    return state


def evaluate(cell, u):
    """Forces, energy and pressure estimator of explicit configurations."""
    c = (u @ cell.flat.T).reshape(len(u), 3, cell.nb)
    c[:, 0] += R0
    d = np.sqrt(np.sum(c * c, axis=1))
    v, v1, _ = morse(d)
    pull = (v1 / d)[:, None, :] * c
    force = -pull.reshape(len(u), -1) @ cell.flat
    return force, v.sum(axis=1), -2 * np.sqrt(2) * pull[:, 0].mean(axis=1) / R0**2


def draw(cell, state, n):
    us, As, cs, Ps = [], [], [], []
    for start in range(0, n, 1000):
        m = min(1000, n - start)
        u = (rng.standard_normal((m, len(state.psi))) * np.sqrt(state.psi)) @ state.vec.T
        f, _, P = evaluate(cell, u)
        g = np.array([u @ b for b in cell.B])
        us.append(u)
        As.append(np.einsum("kia,lia->ikl", g, g))
        cs.append(-np.einsum("kia,ia->ik", g, f))
        Ps.append(P)
    return Record(u=np.concatenate(us), A=np.concatenate(As), c=np.concatenate(cs),
                  P=np.concatenate(Ps), state=state)


def log_density(u, state):
    return -0.5 * ((u @ state.vec)**2 @ (1 / state.psi)) - 0.5 * np.log(state.psi).sum()


def weights(batch, state):
    lw = log_density(batch.u, state) - log_density(batch.u, batch.state)
    w = np.exp(lw - lw.max())
    return w / w.sum()


def fraction(w):
    return w.sum()**2 / np.sum(w * w) / len(w)


def closed_fraction(old, new):
    q = (old.vec / np.sqrt(old.psi)).T @ new.vec
    tau = np.linalg.eigvalsh((q * new.psi) @ q.T)
    if tau[-1] >= 2:
        return 0.0, tau[-1]
    return np.exp(0.5 * np.log(tau * (2 - tau)).sum()), tau[-1]


def fit(batch, w):
    return np.linalg.solve(np.tensordot(w, batch.A, 1), w @ batch.c)


cell = build_cell(2)
n_modes = 3 * cell.n - 3
assert cell.nb == 6 * cell.n

# Overlap formula with a centroid shift and non-commuting covariances, by direct quadrature.
S0, S1 = np.array([[1, .3], [.3, .8]]), np.array([[1.3, .1], [.1, .7]])
shift = np.array([0.3, -0.2])
axis = np.arange(-18, 18, 0.05)
pts = np.array(np.meshgrid(axis, axis, indexing="ij")).reshape(2, -1)


def log_gauss(x, S):
    return -0.5 * np.sum(x * np.linalg.solve(S, x), axis=0) - 0.5 * np.log(
        np.linalg.det(2 * np.pi * S))


direct = np.exp(2 * log_gauss(pts - shift[:, None], S1) - log_gauss(pts, S0)).sum() * 0.05**2
gap = 2 * S0 - S1
formula = (np.linalg.det(S0) / np.sqrt(np.linalg.det(S1) * np.linalg.det(gap))
           * np.exp(shift @ np.linalg.solve(gap, shift)))
assert abs(direct / formula - 1) < 1e-6


# Beyond a variance ratio of two the overlap integral diverges, yet samples can look healthy.
def truncated(ratio, limit):
    x = np.linspace(-limit, limit, 40001)
    y = np.exp(-x * x / ratio + x * x / 2) / (ratio * np.sqrt(2 * np.pi))
    return np.sum((y[1:] + y[:-1]) / 2) * (x[1] - x[0])


assert abs(truncated(1.5, 20) * np.sqrt(1.5 * 0.5) - 1) < 1e-6
assert truncated(2.2, 20) > 100 * truncated(2.2, 10)
x = rng.standard_normal((400, 1000))
trap_w = np.exp(0.5 * x * x * (1 - 1 / 2.2))
trap = np.median(trap_w.sum(1)**2 / (trap_w**2).sum(1) / 1000)
assert trap > THRESHOLD

# Forces against a finite difference of the energy.
u = 0.1 * rng.standard_normal((1, 3 * cell.n))
e = rng.standard_normal((1, 3 * cell.n))
slope = (evaluate(cell, u + 1e-5 * e)[1] - evaluate(cell, u - 1e-5 * e)[1]) / 2e-5
assert abs(slope[0] + np.sum(evaluate(cell, u)[0] * e)) < 1e-6

# All bonds have equal variances and no correlation between their local components.
temps = np.arange(300, 501, 25)
ref = {T: solve_reference(cell, T) for T in temps}
r300 = ref[300]
cov = (r300.vec * r300.psi) @ r300.vec.T
for a in range(3):
    for b in range(3):
        entries = np.sum((cell.G[a] @ cov) * cell.G[b], axis=1)
        assert np.max(np.abs(entries - (r300.s[a] if a == b else 0))) < 1e-9

# Free-energy gradient away from the stationary point.
p_test, h = K0 * np.array([1.1, 0.01, -0.01]), 1e-4 * K0
hess_test = bond_means(trial(cell, p_test, 400).s, R0)[0]
for k in range(3):
    step = h * np.eye(3)[k]
    hi, lo = trial(cell, p_test + step, 400), trial(cell, p_test - step, 400)
    numeric = (hi.free - lo.free + cell.nb * (bond_means(hi.s, R0)[1]
               - bond_means(lo.s, R0)[1])) / (2 * h)
    analytic = 0.5 * cell.nb * (hess_test - p_test) @ (hi.s - lo.s) / (2 * h)
    assert abs(numeric - analytic) < 1e-4 * abs(analytic) + 1e-6

# Pressure against the volume derivative of the minimized free energy.
big, small = solve_reference(cell, 400, R0 * 1.001), solve_reference(cell, 400, R0 * 0.999)
P_fd = -(big.F - small.F) / ((1.001**3 - 0.999**3) * R0**3 / np.sqrt(2))
assert abs(P_fd / ref[400].P - 1) < 2e-3

# The algorithm: one heating ramp with reuse and triggered refresh.
p, batch, table = np.array([K0, 0.0, 0.0]), None, []
passes = fresh_total = 0
worst_p = worst_z = 0.0
for T in temps:
    arrival, arrival_closed, lowest, fresh = np.nan, np.nan, 1.0, 0
    for it in range(50):
        state = trial(cell, p, T)
        redraw = batch is None
        if not redraw:
            w = weights(batch, state)
            frac = fraction(w)
            closed, ratio = closed_fraction(batch.state, state)
            if it == 0:
                arrival, arrival_closed = frac, closed
            redraw = frac < THRESHOLD or ratio >= 2
        if redraw:
            batch = draw(cell, state, N_BATCH)
            w, frac = np.full(N_BATCH, 1 / N_BATCH), 1.0
            fresh += 1
        lowest = min(lowest, frac)
        new = fit(batch, w)
        passes += 1
        change = np.max(np.abs(new - p)) / K0
        p = new
        if change < 1e-5:
            break
    assert change < 1e-5
    P = w @ batch.P
    err = np.sqrt(np.sum(w**2 * (batch.P - P)**2))
    worst_p = max(worst_p, np.max(np.abs(p - ref[T].p)) / K0)
    worst_z = max(worst_z, abs(P - ref[T].P) / err)
    fresh_total += fresh
    table.append((T, arrival, arrival_closed, fresh, lowest, p[0], P * GPA, err * GPA,
                  ref[T].P * GPA))
assert worst_p < 0.01 and worst_z < 5
assert 1 < fresh_total < passes
audit_batch = draw(cell, trial(cell, p, temps[-1]), N_BATCH)
audit = np.max(np.abs(fit(audit_batch, np.full(N_BATCH, 1 / N_BATCH)) - p)) / K0
assert audit < 0.01

# Repeated small batches measure the true error of reweighting from 300 K.
n_small = 200
pool = draw(cell, r300, 30000)
error_table = []
for T in (325, 350, 500):
    w = weights(pool, ref[T])
    closed = closed_fraction(r300, ref[T])[0]
    ws, Ps = w.reshape(-1, n_small), pool.P.reshape(-1, n_small)
    estimates = np.sum(ws * Ps, axis=1) / ws.sum(axis=1)
    measured = np.sqrt(np.mean((estimates - ref[T].P)**2))
    fresh_error = draw(cell, ref[T], 3000).P.std() / np.sqrt(n_small)
    kong = fresh_error / np.sqrt(closed)
    mean = w @ pool.P
    delta = np.sqrt(len(w) * np.sum(w**2 * (pool.P - mean)**2) / n_small)
    if T == 325:
        assert abs(fraction(w) / closed - 1) < 0.08
        assert abs(measured / delta - 1) < 0.25
    if T == 500:
        assert measured > 3 * fresh_error
    error_table.append((T, closed, fraction(w), *(100 * q / ref[T].P for q in
                        (fresh_error, measured, kong, delta))))

# Non-Gaussian motion: classical Langevin dynamics on the same potential at 500 K.
classical = solve_reference(cell, 500, classical=True)
kT, dt, m_fs = KB * 500, 4.0, MASS * 1e10 / sc.e
walkers = 64
u = (rng.standard_normal((walkers, n_modes)) * np.sqrt(classical.psi)) @ classical.vec.T
v = rng.standard_normal(u.shape) * np.sqrt(kT / m_fs)
f = evaluate(cell, u)[0]
damp = np.exp(-0.02 * dt)
P_sum, virial, count = np.zeros(walkers), 0.0, 0
for step in range(1800):
    v += 0.5 * dt * f / m_fs
    u += 0.5 * dt * v
    v = damp * v + np.sqrt((1 - damp**2) * kT / m_fs) * rng.standard_normal(u.shape)
    u += 0.5 * dt * v
    f, _, P_now = evaluate(cell, u)
    v += 0.5 * dt * f / m_fs
    if step >= 300:
        P_sum += P_now
        virial -= np.mean(np.sum(u * f, axis=1))
        count += 1
P_md = P_sum / count
assert abs(virial / count / (n_modes * kT) - 1) < 0.03

# Cell size, suppressed expansion and omitted second shell.
large = build_cell(3)
large300, large325 = solve_reference(large, 300), solve_reference(large, 325)
frac_small = closed_fraction(r300, ref[325])[0]
frac_large = closed_fraction(large300, large325)[0]
assert frac_large < frac_small


def static_pressure(r):
    return -2 * np.sqrt(2) * morse(r)[1] / r**2


bulk = -R0 / 3 * (static_pressure(R0 + 1e-4) - static_pressure(R0 - 1e-4)) / 2e-4
rise = ref[500].P - r300.P

print(f"Morse depth {DEPTH:.2f} eV, inverse width {ALPHA:.2f} 1/angstrom, bond {R0:.2f} angstrom")
print(f"static bond stiffness {K0:.3f} eV/angstrom^2; atomic mass {MASS_U:.2f} u")
print(f"atoms {cell.n}, bonds {cell.nb}, vibrational modes {n_modes}")
print(f"batch size {N_BATCH}, Neff/N threshold {THRESHOLD:.2f}")
print(f"highest phonon energy at 300 K {1000 * r300.quantum[-1]:.1f} meV")
print("bond rms displacements at 300 K (L, T1, T2):",
      np.array2string(np.sqrt(r300.s), precision=4), "angstrom")
print(f"two-mode shifted test: N/Neff quadrature {direct:.6f}, formula {formula:.6f}")
print(f"variance ratio 2.2, one mode: median sampled Neff/N {trap:.3f}, true limit 0")
for modes in (1, n_modes, 3 * large.n - 3):
    print(f"uniform variance change allowed, {modes} modes: "
          f"{100 * np.sqrt(1 - THRESHOLD**(2 / modes)):.2f} %")
print("Ramp: T/K | arrival Neff/N sampled, formula | fresh batches | lowest used Neff/N |"
      " kL eV/A^2 | P, error, reference P in GPa")
for row in table:
    print("%d | %.3f %.3f | %d | %.3f | %.4f | %.4f %.4f %.4f" % row)
print(f"averaging passes {passes}, fresh batches {fresh_total}")
print(f"force evaluations {fresh_total * N_BATCH} with reuse, {passes * N_BATCH} if each of these passes drew a fresh batch")
print(f"cost ratio fresh-every-pass/reuse at equal passes and batch size {passes / fresh_total:.2f}")
print(f"largest force-constant deviation from reference {100 * worst_p:.3f} % of static stiffness")
print(f"largest pressure deviation {worst_z:.2f} standard errors")
print(f"independent audit at 500 K (excluded from cost): {100 * audit:.3f} % of static stiffness")
print("reference force constants at 300 K (L, T1, T2):",
      np.array2string(r300.p, precision=5), "eV/angstrom^2")
print("reference force constants at 500 K (L, T1, T2):",
      np.array2string(ref[500].p, precision=5), "eV/angstrom^2")
print(f"Reweighting 300 K batches of {n_small}: target K | Neff/N formula, pooled sample |"
      " pressure error %: fresh, measured, Kong-Liu, weighted-variance from whole pool")
for row in error_table:
    print("%d | %.3g %.3g | %.2f %.2f %.3g %.2f" % row)
print(f"pressure at 400 K: estimator {ref[400].P * GPA:.5f} GPa, -dF/dV {P_fd * GPA:.5f} GPa")
print(f"clamped pressure rise 300 to 500 K {rise * GPA:.4f} GPa = {1000 * rise * GPA:.1f} MPa")
print(f"static bulk modulus {bulk * GPA:.2f} GPa")
print(f"suppressed linear expansion 300 to 500 K, estimated with static bulk modulus {100 * rise / (3 * bulk):.3f} %")
print(f"linear expansion coefficient estimated from clamped pressure and static bulk modulus {1e6 * rise / (3 * bulk * 200):.2f} 1e-6/K")
print(f"classical 500 K pressure: Gaussian trial {classical.P * GPA:.4f} GPa, "
      f"dynamics {P_md.mean() * GPA:.4f} +/- {P_md.std(ddof=1) / np.sqrt(walkers) * GPA:.4f} GPa")
print(f"quantum Gaussian pressure at 500 K {ref[500].P * GPA:.4f} GPa")
print(f"300 K pressure: {cell.n} atoms {r300.P * GPA:.4f} GPa, "
      f"{large.n} atoms {large300.P * GPA:.4f} GPa")
print(f"Neff/N for 300 to 325 K: {cell.n} atoms {frac_small:.3f}, {large.n} atoms {frac_large:.3f}")
print(f"omitted second-shell Morse stiffness / first-shell stiffness "
      f"{morse(np.sqrt(2) * R0)[2] / K0:.3f}")
print("verified")
```

Printed output:

```
Morse depth 0.30 eV, inverse width 1.50 1/angstrom, bond 2.86 angstrom
static bond stiffness 1.350 eV/angstrom^2; atomic mass 26.98 u
atoms 32, bonds 192, vibrational modes 93
batch size 1000, Neff/N threshold 0.50
highest phonon energy at 300 K 42.0 meV
bond rms displacements at 300 K (L, T1, T2): [0.0994 0.1124 0.1111] angstrom
two-mode shifted test: N/Neff quadrature 1.894053, formula 1.894053
variance ratio 2.2, one mode: median sampled Neff/N 0.583, true limit 0
uniform variance change allowed, 1 modes: 86.60 %
uniform variance change allowed, 93 modes: 12.16 %
uniform variance change allowed, 321 modes: 6.56 %
Ramp: T/K | arrival Neff/N sampled, formula | fresh batches | lowest used Neff/N | kL eV/A^2 | P, error, reference P in GPa
300 | nan nan | 1 | 0.939 | 1.4259 | 1.3613 0.0067 1.3575
325 | 0.953 0.952 | 0 | 0.953 | 1.4303 | 1.4488 0.0073 1.4467
350 | 0.636 0.647 | 0 | 0.636 | 1.4336 | 1.5381 0.0120 1.5368
375 | 0.260 0.291 | 1 | 0.999 | 1.4436 | 1.6297 0.0081 1.6277
400 | 0.872 0.875 | 0 | 0.872 | 1.4488 | 1.7250 0.0098 1.7191
425 | 0.591 0.574 | 0 | 0.591 | 1.4539 | 1.8165 0.0133 1.8110
450 | 0.346 0.281 | 1 | 0.999 | 1.4551 | 1.9127 0.0094 1.9033
475 | 0.879 0.882 | 0 | 0.879 | 1.4596 | 2.0073 0.0117 1.9957
500 | 0.619 0.626 | 0 | 0.619 | 1.4646 | 2.1022 0.0183 2.0883
averaging passes 33, fresh batches 3
force evaluations 3000 with reuse, 33000 if each of these passes drew a fresh batch
cost ratio fresh-every-pass/reuse at equal passes and batch size 11.00
largest force-constant deviation from reference 0.416 % of static stiffness
largest pressure deviation 1.01 standard errors
independent audit at 500 K (excluded from cost): 0.135 % of static stiffness
reference force constants at 300 K (L, T1, T2): [ 1.42537 -0.00809 -0.00814] eV/angstrom^2
reference force constants at 500 K (L, T1, T2): [ 1.46546 -0.01236 -0.01246] eV/angstrom^2
Reweighting 300 K batches of 200: target K | Neff/N formula, pooled sample | pressure error %: fresh, measured, Kong-Liu, weighted-variance from whole pool
325 | 0.816 0.819 | 1.09 1.41 1.21 1.37
350 | 0.438 0.456 | 1.11 2.28 1.67 2.22
500 | 1.29e-07 0.00246 | 1.10 13.44 3.07e+03 17.41
pressure at 400 K: estimator 1.71914 GPa, -dF/dV 1.71960 GPa
clamped pressure rise 300 to 500 K 0.7307 GPa = 730.7 MPa
static bulk modulus 71.30 GPa
suppressed linear expansion 300 to 500 K, estimated with static bulk modulus 0.342 %
linear expansion coefficient estimated from clamped pressure and static bulk modulus 17.08 1e-6/K
classical 500 K pressure: Gaussian trial 2.0050 GPa, dynamics 2.0481 +/- 0.0042 GPa
quantum Gaussian pressure at 500 K 2.0883 GPa
300 K pressure: 32 atoms 1.3575 GPa, 108 atoms 1.3835 GPa
Neff/N for 300 to 325 K: 32 atoms 0.816, 108 atoms 0.493
omitted second-shell Morse stiffness / first-shell stiffness -0.112
verified
```
